# Rate window of a two-point boxcar for a high-k gate stack

## Question

A metal gate on an HfO₂/SiO₂ stack covers n-type silicon. A filling pulse loads electrons into an acceptor trap in the silicon. The gate then returns to a constant voltage that depletes the surface, and the capacitance is sampled at \(t_1=1\) ms and \(t_2=10\) ms after the pulse. The boxcar signal is \(S=C(t_2)-C(t_1)\), recorded while the temperature is scanned slowly.

The parameters are rough typical values:

- Stack: 6 nm HfO₂ (relative permittivity 20) on 0.5 nm SiO₂ (3.9).
- Silicon: relative permittivity 11.7, donor density \(N_d=10^{16}\) cm⁻³.
- Trap: density \(N_t=10^{14}\) cm⁻³, activation energy \(E_a=0.45\) eV, capture cross-section \(\sigma=10^{-15}\) cm².
- Interface states: \(D_{it}=10^{11}\) cm⁻² eV⁻¹.
- Gate voltage measured from flat band: 2 V in depletion during the hold, 0.5 V in accumulation during filling.

## Part (a)

**Find the trap emission time \(\tau\) at which the signal is largest, for a fixed transient amplitude. Show that there is one maximum.**

Let \(n\) be the density of trapped electrons and \(e=1/\tau\) the emission rate. All traps are taken as filled at \(t=0\), and recapture in the depleted region is neglected. Then

\[
\frac{dn}{dt}=-e\,n\quad\Rightarrow\quad n(t)=N_t\,e^{-t/\tau}.
\]

The trap is negative when filled and neutral when empty. Emission therefore makes the space charge more positive, the depletion layer shrinks at constant gate voltage, and the capacitance rises. To first order in \(N_t/N_d\) the rise is proportional to the emitted charge:

\[
C(t)=C_\infty-A\,e^{-t/\tau},\qquad
S=A\left(e^{-t_1/\tau}-e^{-t_2/\tau}\right).
\]

With \(x=t_1/\tau\) and \(r=t_2/t_1\), write \(S=A\,F\), where \(F=e^{-x}-e^{-rx}\). Then

\[
\frac{dF}{dx}=-e^{-x}+r\,e^{-rx}=e^{-x}\left[r\,e^{-(r-1)x}-1\right].
\]

The bracket decreases steadily with \(x\), from \(r-1>0\) at \(x=0\) to \(-1\) at large \(x\). It vanishes once, so \(F\) has one maximum:

\[
x_*=\frac{\ln r}{r-1},\qquad
\tau_*=\frac{t_1}{x_*}=\frac{t_2-t_1}{\ln(t_2/t_1)}
=\frac{9\ \text{ms}}{2.30259}=3.91\ \text{ms}.
\]

A much slower trap has emitted little by \(t_2\); a much faster one has emitted most of its charge before \(t_1\). Numerical integration of the rate equation, followed by a search for the largest difference between the two samples, also gives 3.9087 ms.

At the maximum \(e^{-rx_*}=e^{-x_*}/r\), so

\[
F_*=e^{-x_*}\left(1-\frac1r\right)=e^{-0.25584}\times0.9=0.697 .
\]

The two samples thus capture about 70% of the full transient.

## Part (b)

**How sharp is the maximum, and what happens when the sampling times are close together or far apart?**

Emission rates vary over decades, so the natural variable is \(u=\ln x=\ln(e\,t_1)\). Since \(d/du=x\,d/dx\),

\[
F'=-x e^{-x}+r x e^{-rx},
\]
\[
F''=-x e^{-x}+x^2e^{-x}+r x e^{-rx}-r^2x^2e^{-rx}.
\]

At the maximum \(r e^{-rx_*}=e^{-x_*}\). The first and third terms of \(F''\) cancel, leaving \(F''=x_*^2e^{-x_*}(1-r)\). Dividing by \(F_*=e^{-x_*}(r-1)/r\) gives

\[
\frac{F''}{F_*}=-K,\qquad K=r x_*^2=\left[\frac{s}{\sinh s}\right]^2,\qquad s=\tfrac12\ln r .
\]

The last form follows from \(\sqrt r/(r-1)=1/(\sqrt r-1/\sqrt r)=1/(2\sinh s)\). For \(r=10\), \(K=0.655\).

For close samples, \(r=1+\delta\) with small \(\delta\), \(x_*\approx1-\delta/2\). Hence \(\tau_*\approx t_1(1+\delta/2)\), the midpoint of the two times, while \(F_*\approx\delta/\mathrm{e}\), with \(\mathrm{e}\) here the base of natural logarithms, tends to zero. For \(r\to\infty\), \(\tau_*\approx t_2/\ln r\) and \(F_*\to1\), but \(K\to0\). As \(r\) grows, \(x_*\) falls and \(1-1/r\) rises, so \(F_*=e^{-x_*}(1-1/r)\) increases. At the same time \(s/\sinh s\) falls, so \(K\) decreases. A wider time ratio therefore gives a larger signal and a broader peak.

The top is flat. At the geometric mean of the times, 3.16 ms, \(F=0.687\). An emission time 19% below \(\tau_*\) thus costs about 1.5% of the peak signal.

## Part (c)

**At what temperature does the trap satisfy the peak condition?**

In equilibrium, capture and emission balance for each trap level. With trap occupation \(f\), free-electron density \(n_c\) and rms thermal speed \(v\),

\[
\sigma v n_c(1-f)=e f .
\]

For a non-degenerate band \(n_c=N_c e^{-(E_c-E_F)/kT}\). With a degeneracy factor of one, \((1-f)/f=e^{(E_t-E_F)/kT}\). The Fermi energy cancels in the product:

\[
e=\sigma v N_c\,e^{-E_a/kT},\qquad E_a=E_c-E_t .
\]

This rate is used in the depleted layer too, on the assumption that emission does not depend on the free-electron density. The cross-section and \(E_a\) are taken as independent of temperature.

Silicon has six equivalent valleys with one longitudinal mass \(m_l\) and two transverse masses \(m_t\). Summing Boltzmann factors over wave vectors, with two spins, gives a product of three Gaussian integrals:

\[
N_c=12\prod_{i=1}^{3}\sqrt{\frac{m_i kT}{2\pi\hbar^2}}
=2\left(\frac{m_d kT}{2\pi\hbar^2}\right)^{3/2},\qquad
m_d=6^{2/3}(m_l m_t^2)^{1/3}.
\]

Equipartition gives \(v^2=kT(1/m_l+2/m_t)=3kT/m_v\). With \(m_l=0.92\,m_0\) and \(m_t=0.19\,m_0\), these are \(m_d=1.061\,m_0\) and \(m_v=0.258\,m_0\).

Because \(v\propto T^{1/2}\) and \(N_c\propto T^{3/2}\), the prefactor varies as \(T^2\), and

\[
\frac{d\ln e}{dT}=\frac1T\left(\frac{E_a}{kT}+2\right)>0 .
\]

The emission time therefore falls steadily with temperature, and for constant \(A\) the scan has one peak, where \(e\tau_*=1\). Solving this condition self-consistently gives \(T_*=246.0\) K, where \(N_c=2.037\times10^{19}\) cm⁻³ and \(v=2.081\times10^7\) cm/s. To verify,

\[
\sigma vN_c=4.24\times10^{11}\ \text{s}^{-1},\qquad
\frac{E_a}{kT_*}=\ln(\sigma vN_c\tau_*)=21.23,
\]

so \(kT_*=0.45\ \text{eV}/21.23=0.0212\) eV, which is 246 K.

The peak thus supplies one pair \((T_*,\tau_*)\). Pairs from several choices of sampling times give \(E_a/k\) as the slope of \(\ln(T_*^2\tau_*)\) against \(1/T_*\).

## Part (d)

**Find the capacitance signal at the peak.**

Let \(x\) now be the depth below the silicon surface and \(qN(x)\) the space charge, which ends at depth \(W\). The field is \((q/\varepsilon)\int_x^W N\,dx'\). Integrating it over depth and exchanging the order of integration gives the band bending \((q/\varepsilon)\int_0^W xN\,dx\). The dielectric drops the total charge divided by \(C_{ox}\). With \(d=\varepsilon/C_{ox}\), the magnitude of the gate voltage from flat band is

\[
V=\frac q\varepsilon\int_0^W(x+d)N(x)\,dx,\qquad C=\frac{\varepsilon}{W+d},
\]

where \(C\) is per unit area. The capacitance probe is assumed too fast for traps and interface states to follow, so only the depletion edge responds to it. The stack is equivalent to \(0.5+6\times3.9/20=1.67\) nm of SiO₂, so \(d=1.67\times11.7/3.9=5.01\) nm. Without traps, \(V=(qN_d/\varepsilon)(W^2/2+dW)\), and hence

\[
W=-d+\sqrt{d^2+\frac{2\varepsilon V}{qN_d}}=504\ \text{nm}.
\]

Near the depletion edge the trap level stays below the Fermi level and remains filled. In neutral silicon it lies \(E_a-(E_c-E_F)\) below the Fermi level. The upward bending at a distance \(\lambda\) inside the edge is \(q^2N_d\lambda^2/2\varepsilon\). Equating the two,

\[
\lambda=\sqrt{\frac{2\varepsilon\,[E_a-(E_c-E_F)]}{q^2N_d}},\qquad
E_c-E_F=kT\ln\frac{N_c}{N_d}=7.62\,kT .
\]

This gives \(\lambda=193\) nm, so traps emit down to \(x_e=W-\lambda=310\) nm.

Between the samples the positive charge density rises by \(qN_tF\) for \(x<x_e\). At constant \(V\), to first order,

\[
0=N_tF\int_0^{x_e}(x+d)\,dx+N_d(W+d)\,\delta W .
\]

Since \(\delta C/C=-\delta W/(W+d)\),

\[
\frac{\delta C}{C}=\frac{N_t}{N_d}\,\frac{x_e^2/2+d\,x_e}{(W+d)^2}\,F .
\]

The geometric fraction is \(4.97\times10^4/2.587\times10^5=0.192\), so \(\delta C/C=0.01\times0.192\times0.697=0.134\%\). With \(C=20.4\) nF/cm², the signal is 27 pF/cm².

## Part (e)

**The amplitude depends on temperature, and interface states also emit. How far does each move the peak?**

*Amplitude.* Suppose \(A\) varies locally as \(e^{\,g}\), the emission rate to the power \(g\). Near the peak, \(d\ln S/du=g-K(u-u_*)\), which vanishes at

\[
u-u_*=\frac gK .
\]

Here \(E_c-E_F\) rises with temperature at the rate \(k[\ln(N_c/N_d)+3/2]=7.86\times10^{-4}\) eV/K. The edge region shrinks and \(x_e\) grows. Differentiating \(\lambda\), with \(E_a-(E_c-E_F)=0.288\) eV,

\[
\frac{dx_e}{dT}=\frac{\lambda}{2\times0.288\ \text{eV}}\times7.86\times10^{-4}\ \frac{\text{eV}}{\text{K}}=0.263\ \text{nm/K},
\]
\[
\frac{d\ln A}{dT}=\frac{x_e+d}{x_e^2/2+d x_e}\,\frac{dx_e}{dT}=1.67\times10^{-3}\ \text{K}^{-1}.
\]

From part (c), \(d\ln e/dT=23.2/246=0.0944\) K⁻¹. Thus \(g=0.0177\), and \(\ln e\) at the peak rises by \(0.0177/0.655=0.027\).

*Interface states.* For states with constant density and cross-section, \(dE=kT\,|d\ln e|\). The electrons emitted per area between the samples are

\[
D_{it}kT\int_{-\infty}^{\infty}\left[e^{-\exp y}-e^{-r\exp y}\right]dy=D_{it}kT\ln r .
\]

To obtain the integral, differentiate with respect to \(r\): with \(z=\exp y\) the result is \(\int_0^\infty e^{-rz}dz=1/r\), and the integral vanishes at \(r=1\). The infinite limits require the density to be flat over several \(kT\) around the emitting energy.

This charge sits at \(x=0\), where its weight in \(V\) is \(d\). Therefore

\[
\left(\frac{\delta C}{C}\right)_{it}=\frac{D_{it}kT\ln r\;d}{N_d(W+d)^2}=0.0095\% ,
\]

or 7.1% of the trap signal. This background has no peak of its own. It grows in proportion to \(T\), so its logarithmic slope against \(e\) is \(1/23.2=0.043\), and it adds about \(0.071\times0.043/0.655=0.005\) to the shift.

Solving the voltage equation for \(W\) at both times, without linearizing, gives the peak at \(\tau=3.90\) ms for the finite trap density with \(x_e\) held fixed, 3.80 ms when \(x_e\) varies, and 3.78 ms with interface states added. In this model, which has a sharp boundary at \(x_e\), the peak emission time is 3% below \(\tau_*\) and the peak temperature rises by 0.4 K. Recapture near \(x_e\), discussed in part (f), acts in the opposite direction with similar size, so these figures are not the net shift of a real peak.

## Part (f)

**Which other neglected effects matter, and how does the example compare with real capacitors?**

*Finite gates.* Averaging \(e^{-t/\tau}\) over a window of width \(w\) centred on each sampling time multiplies both samples by \((2\tau/w)\sinh(w/2\tau)\). This factor decreases with \(\tau\), so the peak moves to shorter times. For \(w=0.5\) ms it lies at 3.90 ms.

*Field-assisted emission.* An electron may be thermally excited to an energy \(E\) below the band edge and tunnel through the remaining triangular barrier. In field \(\mathcal E\) and with mass \(m\), the gain in the exponent is

\[
G(E)=\frac{E}{kT}-\frac2\hbar\int_0^{E/q\mathcal E}\!\sqrt{2m(E-q\mathcal Ex)}\,dx
=\frac{E}{kT}-\frac{4\sqrt{2m}\,E^{3/2}}{3\hbar q\mathcal E}.
\]

Setting \(dG/dE=0\) gives \(E=(\hbar q\mathcal E)^2/[8m(kT)^2]\). There the second term equals two thirds of the first, leaving

\[
G=\frac{E}{3kT}=\frac{(\hbar q\mathcal E)^2}{24m(kT)^3}.
\]

At the surface field, 0.078 MV/cm, and with the light transverse mass, \(G=0.11\). Applied to all traps, this would lower the peak temperature by 1.1 K. The optimum \(E\) is only about \(0.3\,kT\), so the result depends strongly on how tunnelling is counted. Another common recipe adds a tunnelling term to the ordinary rate, which multiplies that rate by \(1+\int_0^{E_a}e^{G(E)}\,dE/kT\approx2.7\) and, with the surface field again applied to all traps, lowers the peak by about 11 K. The size of this effect is therefore uncertain by an order of magnitude. For one common rate the condition \(\tau=\tau_*\) is unchanged. The real field falls with depth, which reduces both estimates, spreads the rates and makes the transient non-exponential.

*Band masses.* Replacing both \(m_d\) and \(m_v\) by the free mass at fixed \(\sigma\) would raise the peak temperature by 8.4 K. The prefactor thus matters far more for the temperature than the corrections in part (e), although it leaves \(\tau_*\) untouched.

*Depletion edge and minority carriers.* The edge is blurred over roughly a Debye length, 37 nm. Deep inside the edge, the electron tail adds about \(kT\) to the band bending, which shortens \(\lambda\) by about \(193\times0.0212/(2\times0.288)=7\) nm. At fixed gate voltage \(W\) also shrinks, by about 3 nm, so \(x_e\) moves deeper by only 4 to 5 nm. This deeper boundary alone raises the signal by about 3%. Electrons in the tail are also recaptured near \(x_e\), at a rate \(c\) comparable with \(e\). The occupation there relaxes at the faster rate \(e+c\), so the peak moves to a longer \(\tau\) and a lower temperature. For these parameters the change is about 5% in \(\tau\) and 0.5 K, enough to cancel the shift found in part (e). Bulk generation at a rate \(n_i/\tau_g\), with intrinsic density \(n_i\) and an assumed lifetime \(\tau_g=10\) µs, yields in 10 ms about 0.04% of the trap density; surface generation is not included. In neutral silicon the band is non-degenerate, with the Fermi level 7.6 \(kT\) below it. The accumulated surface becomes degenerate during filling, but the signal is recorded in depletion.

*Comparison with real devices.* A few nanometres of HfO₂ on a thin interfacial oxide is a usual high-k stack. The doping suits a test capacitor rather than a scaled transistor channel, and the trap density is high for a clean wafer, closer to damaged or contaminated silicon. During the hold the silicon field is below a rough breakdown value of 0.3 MV/cm. During filling the field at the accumulated surface is higher, but the whole applied voltage is only 0.5 V, too little for impact ionization across the silicon gap. During filling the fields are at most 3.0 MV/cm in SiO₂ and 0.58 MV/cm in HfO₂, below rough breakdown values of 10 and 4 MV/cm. Interface states break the assumption of a single emitting level. At \(D_{it}=10^{12}\) cm⁻² eV⁻¹, with all else fixed, the background would be about 71% of the trap signal, and its first-order contribution to the peak shift would grow to about 5% in \(\tau\). Traps inside the HfO₂ that exchange charge by tunnelling have a spread of times set by depth, and the emission law of part (c) does not describe them.

The main computed values are in the numerical output below.

## Computed results

```
first sampling time t1: 1 ms
second sampling time t2: 10 ms
ln(t2/t1): 2.30259
x at peak, t1/tau: 0.25584
tau at peak, formula: 3.9087 ms
tau at peak, rate equation: 3.9087 ms
geometric mean of times: 3.1623 ms
signal/amplitude at peak: 0.6968
signal/amplitude at geometric mean: 0.6866
curvature r x^2: 0.6546
trap activation energy: 0.45 eV
capture cross-section: 1e-15 cm2
donor density: 1e+16 cm^-3
trap density: 1e+14 cm^-3
interface-state density: 1e+11 cm^-2 eV^-1
HfO2 thickness: 6 nm
SiO2 thickness: 0.5 nm
relative permittivity HfO2: 20
relative permittivity SiO2: 3.9
relative permittivity Si: 11.7
hold voltage from flat band: 2 V
filling voltage from flat band: 0.5 V
longitudinal, transverse mass ratio: 4.842
density-of-states mass: 1.061 m0
speed mass: 0.2583 m0
emission rate at peak: 255.84 1/s
ideal peak temperature: 245.99 K
band density Nc at peak: 2.037e+19 cm^-3
rms speed at peak: 2.081e+07 cm/s
equivalent oxide thickness: 1.67 nm
Si-equivalent oxide thickness d: 5.01 nm
depletion width W: 503.6 nm
filled edge region lambda: 193.1 nm
emitting depth xe: 310.4 nm
hold capacitance: 20.37 nF/cm2
trap signal dC/C, first order: 0.134 %
trap signal dC, nonlinear: 27.25 pF/cm2
interface background dC/C: 0.009454 %
background/trap signal: 7.056 %
tau at peak, finite trap density: 3.9018 ms
tau at peak, plus varying depth: 3.7976 ms
tau at peak, plus interface states: 3.7795 ms
peak temperature, all three: 246.35 K
amplitude slope g: 0.01767
predicted shift of ln e: 0.02699
nonlinear-model shift of ln e: 0.02707
sampling gate width: 0.5 ms
tau at peak, finite gates: 3.9005 ms
largest field in Si: 0.07788 MV/cm
tunnelling exponent: 0.1064
peak shift by tunnelling: -1.12 K
peak shift if free mass used: 8.38 K
assumed generation lifetime: 10 us
generated/trap density in 10 ms: 0.0004381
Fermi level below band, in kT: 7.619
Debye length (edge blur): 37.02 nm
SiO2 field in hold: 0.2336 MV/cm
SiO2 field in filling, at most: 2.994 MV/cm
HfO2 field in filling, at most: 0.5838 MV/cm
```
